# Worst-case sneak resistance and read margin of a passive crossbar

## Statement

**Array.** A crossbar has $N$ word lines and $N$ bit lines, with $N\ge 2$, and one two-terminal crosspoint at each of the $N^2$ intersections. Each crosspoint is a linear resistor with the value $R_L$ (low state) or $R_H$ (high state), where $0<R_L<R_H$. The lines have no resistance, and all currents are steady.

**Read circuit.** The selected word line is grounded. The selected bit line is connected through a pull-up resistor $R_{pu}$ to a supply $V$, and its potential $U$ is the output. The sensing input draws no current. All other lines float.

**Sneak resistance.** Let $R_s$ be the resistance between the two selected lines when the selected crosspoint is removed. Over all data patterns it is smallest when every other crosspoint is in the low state:

$$R_s=R_L\,\frac{2N-1}{(N-1)^2}. \tag{1}$$

**Read margin.** Let $M$ be the output with the selected crosspoint high, minus the output with it low, divided by $V$. The other crosspoints hold the same data in both reads. Write $x\parallel y=xy/(x+y)$ and

$$A_L=R_L\parallel R_s,\qquad A_H=R_H\parallel R_s .$$

Then

$$M=\frac{R_{pu}(A_H-A_L)}{(R_{pu}+A_H)(R_{pu}+A_L)}. \tag{2}$$

For a given $R_{pu}$, this margin is smallest for the pattern that gives (1). The pull-up that maximizes (2), and the margin it gives, are

$$R_{pu}^{*}=\sqrt{A_LA_H},\qquad M^{*}=\frac{\sqrt{A_H}-\sqrt{A_L}}{\sqrt{A_H}+\sqrt{A_L}}. \tag{3}$$

**High resistance ratio.** In the limit $R_H/R_L\to\infty$, with the sneak resistance (1),

$$M(R_{pu}=R_L)=\frac{(2N-1)^2}{N^2(N^2+2N-1)},\qquad M^{*}=\frac{1}{2N-1}. \tag{4}$$

For large $N$ these fall as $4/N^2$ and $1/(2N)$.

## Proof of the sneak resistance

### Potentials of the floating lines

Give all crosspoints other than the selected one a common resistance $R_B$, called the background resistance. The selected crosspoint is removed, and the selected bit line is at potential $U$. Let $w_i$ be the potentials of the $N-1$ unselected word lines and $b_j$ those of the $N-1$ unselected bit lines.

A floating line carries no net current. Unselected word line $i$ receives current from the selected bit line and passes it to the unselected bit lines:

$$\frac{U-w_i}{R_B}=\sum_{j=1}^{N-1}\frac{w_i-b_j}{R_B}
\quad\Longrightarrow\quad N w_i=U+\sum_{j=1}^{N-1} b_j .$$

The right-hand side does not depend on $i$, so all $w_i$ have one value $w$. Unselected bit line $j$ receives current from the unselected word lines and passes it to the grounded word line:

$$\sum_{i=1}^{N-1}\frac{w_i-b_j}{R_B}=\frac{b_j}{R_B}
\quad\Longrightarrow\quad N b_j=\sum_{i=1}^{N-1} w_i .$$

Hence all $b_j$ have one value $b$, and the two conditions become

$$Nw=U+(N-1)b,\qquad Nb=(N-1)w .$$

Inserting $b=(N-1)w/N$ into the first and multiplying by $N$ gives

$$\left[N^2-(N-1)^2\right]w=NU .$$

Since $N^2-(N-1)^2=2N-1$,

$$w=\frac{N}{2N-1}\,U,\qquad b=\frac{N-1}{2N-1}\,U. \tag{5}$$

### Sneak current

The current leaving the selected bit line flows through $N-1$ crosspoints, each with the voltage $U-w=U(N-1)/(2N-1)$:

$$I_s=(N-1)\frac{U-w}{R_B}=\frac{U}{R_B}\,\frac{(N-1)^2}{2N-1}.$$

The current arriving at the grounded word line is $(N-1)b/R_B$, which by (5) has the same value. Therefore

$$R_s=\frac{U}{I_s}=R_B\,\frac{2N-1}{(N-1)^2}. \tag{6}$$

The same expression can be read as three groups in series:

$$R_s=\frac{R_B}{N-1}+\frac{R_B}{(N-1)^2}+\frac{R_B}{N-1}.$$

The outer terms belong to the crosspoints that share one selected line. The middle term belongs to the $(N-1)^2$ crosspoints that share none. Setting $R_B=R_L$ gives (1).

### Why this pattern is the worst

Rayleigh's monotonicity law applies to networks of positive linear resistors. It states that the resistance between two nodes cannot decrease when any single resistance is raised.

Start from the pattern with all other crosspoints at $R_L$. Any other pattern follows by raising some of them, one after another, to $R_H$. No step lowers $R_s$, so (1) is the minimum over all patterns.

## Proof of the margin formula

### Voltage divider

The selected crosspoint and the sneak network connect the same two lines, so they are in parallel. Their combined resistance is $A_H$ or $A_L$, according to the state of the selected crosspoint. The output of the divider is

$$\frac{U}{V}=\frac{A}{A+R_{pu}},\qquad A=A_H\ \text{or}\ A_L .$$

The difference of the two outputs is

$$M=\frac{A_H}{A_H+R_{pu}}-\frac{A_L}{A_L+R_{pu}}
=\frac{A_H(A_L+R_{pu})-A_L(A_H+R_{pu})}{(A_H+R_{pu})(A_L+R_{pu})}.$$

The products $A_HA_L$ cancel in the numerator, which leaves (2).

### Dependence on the background

Define the conductances $G_L=1/R_L$, $G_H=1/R_H$, $G_s=1/R_s$ and $G_p=1/R_{pu}$. Then $U/V=G_p/(G_p+G)$ with $G=G_L+G_s$ or $G=G_H+G_s$, and

$$M=\frac{G_p\,(G_L-G_H)}{(G_p+G_L+G_s)(G_p+G_H+G_s)}. \tag{7}$$

The numerator is positive and does not contain $G_s$, while both factors of the denominator grow with $G_s$. At fixed $R_{pu}$ the margin is therefore smallest where $G_s$ is largest, which is the pattern of (1).

The conclusion also holds if $R_{pu}$ is optimized separately for each background. A larger $G_s$ lowers $M$ at every $R_{pu}$, and so it lowers the maximum over $R_{pu}$.

### The best pull-up

Divide the numerator and denominator of (2) by $R_{pu}$:

$$M=\frac{A_H-A_L}{R_{pu}+\dfrac{A_HA_L}{R_{pu}}+A_H+A_L}.$$

The numerator is fixed. By the inequality of arithmetic and geometric means,

$$R_{pu}+\frac{A_HA_L}{R_{pu}}\ \ge\ 2\sqrt{A_HA_L},$$

with equality at $R_{pu}=\sqrt{A_HA_L}$. At this value the denominator is $(\sqrt{A_H}+\sqrt{A_L})^2$. Writing the numerator as $(\sqrt{A_H}-\sqrt{A_L})(\sqrt{A_H}+\sqrt{A_L})$ and cancelling one factor gives (3).

## Proof of the scaling with array size

### High-ratio limit

Use (1) for $R_s$. The low-state combination is

$$\frac{1}{A_L}=\frac{1}{R_L}\left[1+\frac{(N-1)^2}{2N-1}\right]=\frac{1}{R_L}\,\frac{N^2}{2N-1},$$

because $(N-1)^2+2N-1=N^2$. For $R_H/R_L\to\infty$, the high-state combination tends to $R_s$. Thus

$$\frac{A_L}{R_L}=\frac{2N-1}{N^2},\qquad \frac{A_H}{R_L}=\frac{2N-1}{(N-1)^2}.$$

**Pull-up equal to $R_L$.** The three parts of (2) are

$$\frac{A_H-A_L}{R_L}=\frac{(2N-1)^2}{N^2(N-1)^2},\qquad
1+\frac{A_H}{R_L}=\frac{N^2}{(N-1)^2},\qquad
1+\frac{A_L}{R_L}=\frac{N^2+2N-1}{N^2}.$$

Dividing the first by the product of the other two gives the first formula in (4). Its leading powers are $4N^2/N^4=4/N^2$.

**Best pull-up.** Here $\sqrt{A_H/A_L}=N/(N-1)$, so (3) becomes

$$M^{*}=\frac{N-(N-1)}{N+(N-1)}=\frac{1}{2N-1},\qquad
R_{pu}^{*}=R_L\,\frac{2N-1}{N(N-1)}.$$

For large $N$ the margin approaches $1/(2N)$ and the pull-up approaches $2R_L/N$. The pull-up must therefore shrink with the array to obtain the slower decay.

### Finite resistance ratio

Let $\rho=R_L/R_H$ and $g=R_L/R_s=(N-1)^2/(2N-1)$. Then $A_L=R_L/(1+g)$ and $A_H=R_L/(\rho+g)$. Equation (7) with $G_p=G_L$, and equation (3), give

$$M(R_L)=\frac{1-\rho}{(2+g)(1+\rho+g)},\qquad
M^{*}=\frac{1-\rho}{\left(\sqrt{1+g}+\sqrt{\rho+g}\right)^2}. \tag{8}$$

As $N\to\infty$ at fixed $\rho$, $g/N\to 1/2$. Consequently

$$N^2M(R_L)\to 4(1-\rho),\qquad N M^{*}\to\frac{1-\rho}{2}.$$

A finite ratio changes the prefactors by $1-\rho$ and leaves the powers of $N$ unchanged. For $\rho\to0$ the prefactors of the high-ratio limit return.

### Size limit for a required margin

The denominator of $M^{*}$ in (8) increases with $\rho$ and the numerator decreases. Hence $M^{*}\le 1/(2N-1)$ for every resistance ratio. A required margin $\delta$ in the worst-case background implies

$$N\le\frac12\left(1+\frac1\delta\right). \tag{9}$$

### Why both reads need the same background

Suppose instead that one fixed reference must separate the states for all patterns. Compare a low selected crosspoint in an all-high background with a high selected crosspoint in an all-low background. By (6), their total conductances differ by

$$(G_L+gG_H)-(G_H+gG_L)=(G_L-G_H)(1-g).$$

This is negative when $g>1$, that is, when $N^2-4N+2>0$, which holds for $N\ge4$. The low state then gives the higher output, and no fixed reference separates all patterns. The margin $M$ thus describes a read whose reference belongs to the same background.

## Numerical illustration: HfO₂ cells with NbO₂ selectors

Take a model array with $N=$ 64 and a supply of 1.5 V. Each crosspoint is an HfO₂ cell in series with an NbO₂ selector. The following parameters are assumed:

| Model parameter | Assumed value |
|---|---|
| Cell, low state | 10 kΩ |
| Cell, high state | 1000 kΩ |
| Selector, conducting | 1 kΩ |
| Selector, blocking | 5000 kΩ |
| Selector threshold voltage | 0.8 V |

The model selector starts in the blocking state. It switches when the voltage across it exceeds the threshold, and it is assumed to remain conducting until the read pulse ends.

**All selectors conducting.** First prescribe this state for every selector. The crosspoint values are then $R_L=$ 11 kΩ and $R_H=$ 1001 kΩ. Equation (1) gives $R_s=$ 352 Ω, and the parallel combinations are $A_L=$ 341.1 Ω and $A_H=$ 351.9 Ω.

- With $R_{pu}=R_L$, the margin is 0.0922 %, or 1.38 mV. The asymptote $4/N^2$ is 0.0977 %.
- With the best pull-up, 346 Ω, the margin is 0.779 %, or 11.7 mV. The asymptote $1/(2N)$ is 0.781 %.

For a required margin of 0.1, equation (9) permits at most $N=$ 5.

**Unselected selectors blocking.** Now let only the selected selector conduct, with all other cells still in the low state. The background resistance is $R_B=$ 5010 kΩ, and (6) gives $R_s=$ 160 kΩ. The selected crosspoint retains the values $R_L$ and $R_H$ above. Equation (3) then gives a pull-up of 37.7 kΩ and a margin of 57.1 %, or 0.857 V. This is 73 times the best margin with all selectors conducting.

The assumed threshold is consistent with these selector states:

- **Unselected crosspoints.** By (5), none has more than $U(N-1)/(2N-1)<V/2=$ 0.750 V across it. This is below the threshold, so their selectors remain blocking.
- **Selected crosspoint.** Before it switches, its selector has 1.20 V across it if the cell is low and 1.01 V if the cell is high. Both exceed the threshold, so the selector switches in either case.